# Oscillatory End-Stress Decay at an Axial Nanowire Heterojunction: verification in Python

```python
"""
Axisymmetric end stresses in a traction-free isotropic cylinder.
Result under test: self-equilibrated fields decay as exp(-g*z/a), where
    D(g) = g^2 (J0(g)^2 + J1(g)^2) - 2 (1-nu) J1(g)^2 = 0,  Re g > 0.
For a coherent axial junction with misfit eps0 in z>0 and equal elasticity,
    S = trace(stress)/P = Re sum_n A_n J0(g_n r/a) exp(-g_n z/a),
    A_n = 4 (1+nu) J1(g_n)/D'(g_n),  P = E eps0/(1-nu),
with the sum over first-quadrant roots. Elastic dilatation is
eps0*S*(1-2nu)/(1-nu). a: radius, nu: Poisson ratio, E: Young modulus.
Independent road: polynomial Galerkin solution of the elastic equations.
In the functions below lengths are in units of a and stresses in units of E.
"""
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import iv, jv


def end_function(g, nu):
    j0, j1 = jv(0, g), jv(1, g)
    return g**2 * (j0**2 + j1**2) - 2 * (1 - nu) * j1**2


def end_slope(g, nu):
    j0, j1 = jv(0, g), jv(1, g)
    return 2 * g * j0**2 - 4 * (1 - nu) * j1 * (j0 - j1 / g)


def end_roots(nu, count):
    """Newton iteration from the large-root estimate cos(2g) = 2g."""
    n = np.arange(1, count + 1)
    y = np.log(4 * np.pi * n)
    g = n * np.pi - y / (4 * np.pi * n) + 0.5j * y
    for _ in range(30):
        g = g - end_function(g, nu) / end_slope(g, nu)
    assert np.max(np.abs(end_function(g, nu) / end_slope(g, nu))) < 1e-9
    return g


def count_zeros(nu, half_width, half_height):
    """Winding number of D around a rectangle centred on the origin."""
    x, y = half_width, half_height
    corners = [x - 1j*y, x + 1j*y, -x + 1j*y, -x - 1j*y, x - 1j*y]
    t = np.linspace(0, 1, 8001)
    path = np.concatenate([p + (q - p) * t
                           for p, q in zip(corners[:-1], corners[1:])])
    phase = np.unwrap(np.angle(end_function(path, nu)))
    return int(round((phase[-1] - phase[0]) / (2 * np.pi)))


def surface_denominator(k, nu):
    return k**2 * (iv(0, k)**2 - iv(1, k)**2) - 2 * (1 - nu) * iv(1, k)**2


def fourier_profile(r, z, nu):
    """S from the Fourier integral, for r < 1 and z > 0."""
    def integrand(k):
        response = (2 * (1 + nu) * k * iv(1, k) * iv(0, k * r)
                    / surface_denominator(k, nu))
        return np.sin(k * z) / k * response
    return -1 + quad(integrand, 0, 60, limit=400, epsabs=1e-11)[0] / np.pi


# ---------- Galerkin solution: u_r = r*p(r^2), u_z = q(r^2) ----------
M = 14
POLYS = [Legendre.basis(j) for j in range(M)]
SLOPES = [p.deriv() for p in POLYS]


def strain_rows(r):
    """Strains (rr, tt, zz, rz) = B0 q + B1 dq/dz."""
    s = 2 * r * r - 1
    p = np.array([f(s) for f in POLYS])
    dp = np.array([f(s) for f in SLOPES])
    b0, b1 = np.zeros((4, 2 * M)), np.zeros((4, 2 * M))
    b0[0, :M] = p + 4 * r * r * dp
    b0[1, :M] = p
    b0[3, M:] = 4 * r * dp
    b1[2, M:] = p
    b1[3, :M] = r * p
    return b0, b1


def isotropic_stiffness(young, nu):
    lame = young * nu / ((1 + nu) * (1 - 2 * nu))
    shear = young / (2 * (1 + nu))
    c = np.zeros((4, 4))
    c[:3, :3] = lame
    c[range(3), range(3)] += 2 * shear
    c[3, 3] = shear
    return c


def wire_modes(stiffness):
    """Exponents and (displacement, force) vectors of exp(lam*z) fields."""
    e00, e01, e11 = (np.zeros((2 * M, 2 * M)) for _ in range(3))
    x, w = leggauss(40)
    for r, weight in zip((x + 1) / 2, w / 2):
        b0, b1 = strain_rows(r)
        e00 += weight * r * b0.T @ stiffness @ b0
        e01 += weight * r * b0.T @ stiffness @ b1
        e11 += weight * r * b1.T @ stiffness @ b1
    inv = np.linalg.inv(e11)
    system = np.block([[-inv @ e01.T, inv],
                       [e00 - e01 @ inv @ e01.T, e01 @ inv]])
    lam, vec = np.linalg.eig(system)
    down, up = lam.real < -0.5, lam.real > 0.5
    assert down.sum() == up.sum() == 2 * M - 1
    return (lam[down], vec[:, down]), (lam[up], vec[:, up])


def slowest_root(stiffness):
    lam = -wire_modes(stiffness)[0][0]
    lam = lam[lam.imag > 1e-6]
    return lam[np.argmin(lam.real)]


def join_wires(stiff_plus, stiff_minus):
    """Unit misfit in z>0: match displacements and forces at z=0."""
    lam, plus = wire_modes(stiff_plus)[0]
    _, minus = wire_modes(stiff_minus)[1]
    rigid = np.zeros((4 * M, 1))
    rigid[M, 0] = 1
    rhs = np.zeros(4 * M)
    rhs[0] = -1          # free expansion u_r = r of the upper half
    matrix = np.hstack([plus, -minus, -rigid])
    coef = np.linalg.lstsq(matrix, rhs.astype(complex), rcond=None)[0]
    assert np.max(np.abs(matrix @ coef - rhs)) < 1e-6
    c = coef[:lam.size]
    force = (plus[2 * M:] @ c).real
    energy = np.pi * force[0]
    return lam, plus[:2 * M] * c, energy


def galerkin_strain(solution, r, z):
    lam, q, _ = solution
    b0, b1 = strain_rows(r)
    decay = np.exp(lam * z)
    return (b0 @ (q @ decay) + b1 @ (q @ (lam * decay))).real


# ---------- example: rough III-V nanowire regime ----------
nu = 0.25
radius = 20e-9
misfit = 0.01
young = 120e9
gap_potential = -8.0          # eV per unit dilatation
temperature = 300.0
roots = end_roots(nu, 4000)
g1 = roots[0]
alpha, beta = g1.real, g1.imag
amplitude = 4 * (1 + nu) * jv(1, roots) / end_slope(roots, nu)


def profile(r, z):
    return np.sum(amplitude * jv(0, roots * r) * np.exp(-roots * z)).real


# Root equation: derivative, uniqueness, absence of real roots.
step = 1e-5
numeric_slope = (end_function(g1 + 0.3 + step, nu)
                 - end_function(g1 + 0.3 - step, nu)) / (2 * step)
assert abs(numeric_slope / end_slope(g1 + 0.3, nu) - 1) < 1e-7
assert np.all(np.diff(roots.real) > 2.5)
box_count = count_zeros(nu, 1.5 * np.pi, 20)
assert box_count == 6
assert count_zeros(nu, 10.5 * np.pi, 20) == 2 + 4 * 10
axis_points = np.linspace(0.01, 40, 8000)
for test_nu in (0.0, 0.25, 0.5):
    assert np.all(end_function(axis_points, test_nu) > 0)
    assert np.all(surface_denominator(axis_points, test_nu) > 0)
    assert count_zeros(test_nu, 1.5 * np.pi, 20) == 6
k_edge = 20 + 1j * np.linspace(0, 1.5 * np.pi, 100)
remainder = (surface_denominator(k_edge, nu) / iv(1, k_edge)**2
             - (k_edge - 1 + 2 * nu))
assert np.max(np.abs(k_edge * remainder)) < 2

# Roots from the elastic equations themselves.
galerkin_root = slowest_root(isotropic_stiffness(1, nu))
assert abs(galerkin_root - g1) < 1e-6
for test_nu in (0.1, 0.4):
    assert abs(slowest_root(isotropic_stiffness(1, test_nu))
               - end_roots(test_nu, 1)[0]) < 1e-6

# Junction field: residue series, Fourier integral and Galerkin matching.
iso = isotropic_stiffness(1, nu)
joined = join_wires(iso, iso)
dilatation_scale = (1 - 2 * nu) / (1 - nu)


def galerkin_profile(solution, r, z):
    return np.sum(galerkin_strain(solution, r, z)[:3]) / dilatation_scale


for r, z in ((0, 0.5), (0, 1.5), (0.5, 0.5), (0.5, 1.0)):
    assert abs(profile(r, z) - fourier_profile(r, z, nu)) < 1e-7
for r, z in ((0, 0.5), (0, 1.5), (0.5, 1.0), (1, 0.3), (1, 0.6)):
    assert abs(profile(r, z) - galerkin_profile(joined, r, z)) < 3e-3
assert abs(profile(0, 1.8) - galerkin_profile(joined, 0, 1.8)) < 3e-4
axis_limit, surface_limit = profile(0, 0.001), profile(1, 0.001)
assert abs(axis_limit + 1) < 0.01      # finite distance from junction
assert abs(surface_limit - nu) < 0.01

# Misfit energy in units E*eps0^2*a^3: series against interface work.
energy_factor = -(4 * np.pi * (1 + nu) / (1 - nu)
                  * np.sum(jv(1, roots)**2
                           / (roots**2 * end_slope(roots, nu))).real)
assert abs(energy_factor / joined[2] - 1) < 3e-3

# Nodes and extrema of the full field, against the slowest mode alone.
z_grid = np.linspace(0.05, 5, 400)


def nodes_and_peaks(r):
    values = np.array([profile(r, z) for z in z_grid])
    change = np.where(values[:-1] * values[1:] < 0)[0]
    nodes = [brentq(lambda z: profile(r, z), z_grid[i], z_grid[i + 1])
             for i in change]
    assert len(nodes) >= 2

    def peak(low, high):
        z = minimize_scalar(lambda x: -abs(profile(r, x)),
                            bounds=(low, high), method="bounded").x
        return z, profile(r, z)
    return nodes, peak(0.001, nodes[0]), peak(nodes[0], nodes[1])


def mode_node(r):
    phase = np.angle(amplitude[0] * jv(0, g1 * r))
    return ((phase + np.pi / 2) % np.pi) / beta


axis_nodes, _, axis_over = nodes_and_peaks(0)
surf_nodes, surf_peak, surf_over = nodes_and_peaks(1)
for nodes, r in ((axis_nodes, 0), (surf_nodes, 1)):
    assert abs(nodes[0] - mode_node(r)) < 0.02
    assert abs(nodes[1] - nodes[0] - np.pi / beta) < 0.02
assert axis_over[1] > 0 and surf_peak[1] > 0 and surf_over[1] < 0

# Grading: average of shifted sharp-junction fields against mode factor.
grade_width = 10e-9
w = grade_width / radius
x, weights = leggauss(12)
averaged = 0.5 * sum(wt * fourier_profile(0, 1.5 + 0.5 * w * t, nu)
                     for t, wt in zip(x, weights))
few = roots[:60]
grade_factor = np.sinh(few * w / 2) / (few * w / 2)
graded = np.sum(amplitude[:60] * grade_factor * np.exp(-1.5 * few)).real
assert abs(averaged - graded) < 1e-7

# Neglected effects, sized for the same wire.
c11, c12, c44 = 120e9, 55e9, 60e9
eye = np.eye(3)
cubic = (c12 * np.einsum("ij,kl->ijkl", eye, eye)
         + c44 * (np.einsum("ik,jl->ijkl", eye, eye)
                  + np.einsum("il,jk->ijkl", eye, eye)))
for i in range(3):
    cubic[i, i, i, i] += c11 - c12 - 2 * c44
frame = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], dtype=float)
frame /= np.linalg.norm(frame, axis=1)[:, None]
turned = np.einsum("ai,bj,ck,dl,ijkl->abcd", frame, frame, frame, frame,
                   cubic, optimize=True)
c111 = np.zeros((4, 4))
for i in range(3):
    for j in range(3):
        c111[i, j] = turned[i, i, j, j]
c111[3, 3] = turned[0, 2, 0, 2]
c111 /= young
root_111 = slowest_root(c111)
joined_111 = join_wires(c111, c111)
stiffer = join_wires(isotropic_stiffness(1.2, nu), iso)
half_iso = misfit * np.sum(galerkin_strain(joined, 0, 0.5)[:3])
half_111 = misfit * np.sum(galerkin_strain(joined_111, 0, 0.5)[:3])
half_stiff = misfit * np.sum(galerkin_strain(stiffer, 0, 0.5)[:3])

strain_half = misfit * galerkin_strain(joined, 0, 0.5)
shear_strain = strain_half[2] - strain_half[0]
shear_potential = 3.0                       # eV, rough
piezo, permittivity = 0.15, 13.0            # C/m^2 and relative, rough
piezo_field = (2 * piezo / np.sqrt(3) * abs(shear_strain)
               / (permittivity * const.epsilon_0))
surface_stress = 1.0                        # N/m, rough
surface_dilatation = -4 * (1 - 2*nu) * surface_stress / (young * radius)
mass = 0.07 * const.m_e
confinement = (const.hbar * np.pi / radius)**2 / (2 * mass) / const.e
burgers = 0.4e-9
shear_modulus = young / (2 * (1 + nu))
dislocation = (shear_modulus * burgers**2 / (4 * np.pi * (1 - nu))
               * np.log(radius / burgers) * 2 * radius / const.e)
misfit_energy = energy_factor * young * misfit**2 * radius**3 / const.e
thermal = const.k * temperature / const.e

nm = radius * 1e9
gap_mev = 1e3 * gap_potential * misfit * dilatation_scale   # per unit S

print(f"Inputs: a = {nm:.0f} nm, misfit = {100*misfit:.1f} %, nu = {nu}")
print(f"Inputs: E = {young/1e9:.0f} GPa, gap potential = {gap_potential} eV")
for test_nu in (0.0, 0.25, 0.3, 0.5):
    g = end_roots(test_nu, 1)[0]
    print(f"Root g1 at nu={test_nu:.2f}: {g.real:.5f} + {g.imag:.5f} i")
print(f"Galerkin g1: {galerkin_root.real:.5f} + {galerkin_root.imag:.5f} i")
print(f"Second root: {roots[1].real:.4f} + {roots[1].imag:.4f} i")
print(f"Zeros of D in box |Re|<1.5pi, |Im|<20: {box_count}")
print(f"|A1| = {abs(amplitude[0]):.4f}, arg A1 = "
      f"{np.angle(amplitude[0]):.4f} rad")
print(f"Decay length a/alpha = {nm/alpha:.3f} nm")
print(f"Half-wave pi*a/beta = {nm*np.pi/beta:.2f} nm")
print(f"Envelope factor per half-wave = {np.exp(-np.pi*alpha/beta):.5f}")
print(f"Envelope factor per diameter = {np.exp(-2*alpha):.5f}")
print(f"S at z=0.001a: axis {axis_limit:.4f}, surface {surface_limit:.4f}")
for z in (0.25, 0.5, 1.0, 1.5, 2.0):
    print(f"z={z*nm:.0f} nm: S axis {profile(0,z):.5f}, "
          f"surface {profile(1,z):.5f}")
print(f"S axis z=10 nm: Fourier {fourier_profile(0,0.5,nu):.5f}, "
      f"Galerkin {galerkin_profile(joined,0,0.5):.5f}")
print(f"Axis nodes: {axis_nodes[0]*nm:.2f}, {axis_nodes[1]*nm:.2f} nm")
print(f"Surface nodes: {surf_nodes[0]*nm:.2f}, {surf_nodes[1]*nm:.2f} nm")
print(f"One-mode first nodes: axis {mode_node(0)*nm:.2f}, "
      f"surface {mode_node(1)*nm:.2f} nm")
print(f"Dilatation per unit S = {100*misfit*dilatation_scale:.4f} %")
print(f"Gap shift on axis at junction, z>0 side = {-gap_mev:.2f} meV")
for label, (z, s) in (("Axis overshoot", axis_over),
                      ("Surface peak", surf_peak),
                      ("Surface overshoot", surf_over)):
    print(f"{label}: z={z*nm:.2f} nm, S={s:.5f}, gap {gap_mev*s:.3f} meV")
print(f"Misfit energy / (E eps0^2 a^3) = {energy_factor:.4f}, "
      f"Galerkin {joined[2]:.4f}")
print(f"Misfit energy = {misfit_energy:.0f} eV")
print(f"One dislocation across diameter, b=0.4 nm: {dislocation:.0f} eV")
print(f"Cubic constants: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"Root for averaged [111] wire: {root_111.real:.4f} + "
      f"{root_111.imag:.4f} i")
print(f"Axis dilatation at 10 nm: isotropic {100*half_iso:.4f} %")
print(f"  averaged [111] {100*half_111:.4f} %, "
      f"20% stiffer z>0 side {100*half_stiff:.4f} %")
print(f"Grading over {grade_width*1e9:.0f} nm: first-mode factor "
      f"{abs(grade_factor[0]):.4f}")
print(f"Surface stress {surface_stress:.0f} N/m: uniform gap shift "
      f"{1e3*gap_potential*surface_dilatation:.2f} meV")
print(f"Axis shear strain ezz-err at 10 nm = {100*shear_strain:.4f} %")
print(f"Valence shear shift (3 eV) = "
      f"{1e3*shear_potential*abs(shear_strain):.2f} meV")
print(f"Piezo field (0.15 C/m2, eps_r=13) = {piezo_field/1e8:.4f} MV/cm")
print(f"Piezo energy, local field times 10 nm = {1e3*piezo_field*radius/2:.1f} meV")
print(f"Electron confinement over a (0.07 m_e) = {1e3*confinement:.2f} meV")
print(f"Thermal energy at {temperature:.0f} K = {1e3*thermal:.2f} meV")
print("ALL CHECKS PASSED")
```

It prints:

```
Inputs: a = 20 nm, misfit = 1.0 %, nu = 0.25
Inputs: E = 120 GPa, gap potential = -8.0 eV
Root g1 at nu=0.00: 2.55677 + 1.38897 i
Root g1 at nu=0.25: 2.69765 + 1.36736 i
Root g1 at nu=0.30: 2.72218 + 1.36220 i
Root g1 at nu=0.50: 2.81056 + 1.33993 i
Galerkin g1: 2.69765 + 1.36736 i
Second root: 6.0512 + 1.6381 i
Zeros of D in box |Re|<1.5pi, |Im|<20: 6
|A1| = 1.4108, arg A1 = -2.6948 rad
Decay length a/alpha = 7.414 nm
Half-wave pi*a/beta = 45.95 nm
Envelope factor per half-wave = 0.00203
Envelope factor per diameter = 0.00454
S at z=0.001a: axis -0.9984, surface 0.2547
z=5 nm: S axis -0.62403, surface 0.34335
z=10 nm: S axis -0.33285, surface 0.24832
z=20 nm: S axis -0.05684, surface 0.08308
z=30 nm: S axis 0.00081, surface 0.01757
z=40 nm: S axis 0.00421, surface 0.00153
S axis z=10 nm: Fourier -0.33285, Galerkin -0.33285
Axis nodes: 29.52, 75.46 nm
Surface nodes: 44.10, 90.06 nm
One-mode first nodes: axis 29.51, surface 44.10 nm
Dilatation per unit S = 0.6667 %
Gap shift on axis at junction, z>0 side = 53.33 meV
Axis overshoot: z=36.38 nm, S=0.00472, gap -0.251 meV
Surface peak: z=3.01 nm, S=0.35873, gap -19.132 meV
Surface overshoot: z=50.96 nm, S=-0.00057, gap 0.030 meV
Misfit energy / (E eps0^2 a^3) = 0.3107, Galerkin 0.3107
Misfit energy = 186 eV
One dislocation across diameter, b=0.4 nm: 796 eV
Cubic constants: 120, 55, 60 GPa
Root for averaged [111] wire: 3.1353 + 0.6566 i
Axis dilatation at 10 nm: isotropic -0.2219 %
  averaged [111] -0.2038 %, 20% stiffer z>0 side -0.2084 %
Grading over 10 nm: first-mode factor 1.0585
Surface stress 1 N/m: uniform gap shift 6.67 meV
Axis shear strain ezz-err at 10 nm = -0.0892 %
Valence shear shift (3 eV) = 2.68 meV
Piezo field (0.15 C/m2, eps_r=13) = 0.0134 MV/cm
Piezo energy, local field times 10 nm = 13.4 meV
Electron confinement over a (0.07 m_e) = 13.43 meV
Thermal energy at 300 K = 25.85 meV
ALL CHECKS PASSED
```
